**Student:** A laser pulse has melted the doped top layer of a semiconductor, and the flat solid front grows back into the melt at an imposed velocity $v$. Which way, and how far, does the interface temperature $T$ move if I change one thing at a time?

1. Solute drag is switched on in the rate law.
2. The velocity is doubled at fixed liquid composition at the interface.
3. The velocity is doubled at fixed solid composition.
4. Solute exchange across the interface is slowed.

**Lecturer:** Take host A and dilute dopant B, with mole fractions $x_L$ and $x_S=kx_L$ of B in the liquid and solid at the interface. The equilibrium value of $k$ is $k_e<1$, taken as independent of temperature. Both phases have the same molar density.

**Student:** But a moving front is out of equilibrium. What entitles you to a liquidus?

**Lecturer:** A constrained balance replaces the equilibrium one. Kinetics fixes $k$, and the free energy left for attaching atoms fixes $T$. Write $\Delta\mu=\mu^S-\mu^L$ for each species. With a constant entropy of fusion $\Delta S$ of the host, Raoult's law for A and Henry's law for B,

$$\Delta\mu_A=-\Delta S\,(T_m-T)+RT\ln\frac{1-x_S}{1-x_L},\qquad \Delta\mu_B=RT\ln\frac{k}{k_e}.$$

Forming one mole of solid changes the free energy by

$$\Delta G=(1-x_S)\Delta\mu_A+x_S\Delta\mu_B .$$

**Student:** Where is the drag in that?

**Lecturer:** Split the process in two. First, one mole of liquid crystallises at composition $x_L$. Then $x_L-x_S$ moles of B return to the liquid in exchange for A. The second step releases

$$D=(x_L-x_S)(\Delta\mu_B-\Delta\mu_A).$$

Let a fraction $b$ of $D$ be unavailable for attachment: $b=0$ is no drag and $b=1$ is full drag. Attachment is then driven by $\Delta G+bD$, and the rate law is

$$v=v_0\left[1-\exp\frac{\Delta G+bD}{RT}\right],$$

where $v_0$ is the limiting attachment speed.

**Student:** That is still not a straight line in $x_L$.

**Lecturer:** Expand it to first order, with $x_L$, $(T_m-T)/T_m$ and $v/v_0$ all small and of the same order. Then $\Delta\mu_A$ contributes $-\Delta S(T_m-T)+RT_m(1-k)x_L$, and B contributes $RT_m x_L[k+b(1-k)]\ln(k/k_e)$. Solving for $T$ gives

$$T=T_m+m\,x_L-\frac{v}{\mu_k},\qquad \mu_k=\frac{v_0\Delta S}{RT_m},$$

$$m=\frac{m_e\,f_b(k)}{1-k_e},\qquad f_b(k)=1-k+[k+(1-k)b]\ln\frac{k}{k_e},$$

with the equilibrium liquidus slope $m_e=-RT_m(1-k_e)/\Delta S$.

**Student:** Check the ends for me.

**Lecturer:** At $k=k_e$ the logarithm vanishes, so $m=m_e$. At $k=1$ we get $m=m_e\ln(1/k_e)/(1-k_e)$, whatever $b$ is. That is the slope of the $T_0$ line, on which solid and liquid of one composition have equal free energy. Between the ends,

$$\frac{df_b}{dk}=(1-b)\ln\frac{k}{k_e}+b\,\frac{1-k}{k}>0\qquad(k_e<k<1),$$

so the kinetic liquidus steepens as $k$ rises, with or without drag.

**Student:** And what sets $k$?

**Lecturer:** A solute balance at the front. Liquid brings in solute at a rate proportional to $vx_L$, the solid carries away $vx_S$, and exchange returns $v_D(x_S-k_ex_L)$ to the liquid. This linear exchange law is a premise, and $v_D$ is its diffusive speed. The balance $v(x_L-x_S)=v_D(x_S-k_ex_L)$ gives

$$k=\frac{k_e+v/v_D}{1+v/v_D}.$$

For numbers, use a model semiconductor with assumed values $T_m=$ 1700 K, $\Delta S=$ 30 J/(mol K), $k_e=$ 0.1, $v_0=$ 500 m/s and $v_D=$ 1 m/s. The starting condition is $v=$ 0.25 m/s and $x_L=$ 0.02, which gives $k=$ 0.280.

## Change 1: switch on the drag

**Student:** Drag should slow the front. I predict a lower velocity and no change in temperature.

**Lecturer:** The velocity is imposed here, so it cannot respond. Attachment needs the same net driving energy as before, but $D$ has been withdrawn from it. The front must cool until the entropy of fusion makes up the loss. To first order $D=RT_mx_L(1-k)\ln(k/k_e)$, which is positive, so the prediction is a fall of $D/\Delta S$.

**Student:** How large is it?

**Lecturer:** $D$ is 210 J/mol, so the temperature falls by 6.99 K. In terms of slopes, per unit mole fraction:

| Line | Slope (K) |
|---|---|
| Equilibrium liquidus | −424 |
| Kinetic liquidus, $b=0$ | −475 |
| Kinetic liquidus, $b=1$ | −824 |
| $T_0$ line | −1080 |

**Student:** You threw away second-order terms. Why should I trust the difference?

**Lecturer:** Solve the rate law without expanding it. The undercooling $T_m-T$ comes out as 9.78 K without drag and 16.8 K with full drag. The linear formula gives 9.74 K and 16.7 K.

## Change 2: double the velocity at fixed $x_L$

**Student:** Faster growth costs more undercooling through $v/\mu_k$. So $T$ falls by the same amount with and without drag.

**Lecturer:** The sign is right, but the size is incomplete. A higher $v$ also raises $k$, and we have just shown that this steepens the liquidus. Both effects lower $T$.

**Student:** Then which case falls further?

**Lecturer:** Compare the two derivatives, $\ln(k/k_e)$ for $b=0$ and $(1-k)/k$ for $b=1$. The first rises with $k$ and the second falls, so they cross once, at a value $k^*$ with

$$\ln\frac{k^*}{k_e}=\frac{1-k^*}{k^*}.$$

Here $k^*=$ 0.413. Doubling $v$ to 0.5 m/s takes $k$ from 0.280 to 0.400, which stays below $k^*$. So the case with drag should fall further.

**Student:** And the calculation?

**Lecturer:** The attachment term contributes 0.236 K to the fall in either case. The total fall is 1.61 K without drag and 2.47 K with full drag.

## Change 3: double the velocity at fixed $x_S$

**Student:** It is the same velocity step, so the temperature must fall again.

**Lecturer:** Look at what is held fixed. Let the solute profile ahead of the front be steady. Then as much solute leaves in the solid as arrives from the far melt, so $x_S$ equals the far melt composition. We compare two such steady states, with $x_S=$ 0.00560 so that the starting point is unchanged. Now $x_L=x_S/k$ drops when $k$ rises.

**Student:** But the liquidus gets steeper at the same time. The two could cancel.

**Lecturer:** The solute part of the undercooling is $(RT_mx_S/\Delta S)\,f_b/k$, and

$$\frac{d}{dk}\left(\frac{f_b}{k}\right)=-\frac{(1-b)(1-k)+b\ln(k/k_e)}{k^2}<0\qquad(k_e<k<1).$$

The drop in $x_L$ therefore outweighs the steeper slope, and the solute part pushes $T$ up.

**Student:** Against the attachment term, which pushes it down. You still owe me a sign.

**Lecturer:** Start with $b=0$. The factor $(1-k)/k^2$ decreases with $k$, so its value at the end of the step gives a lower bound on the solute gain. That bound is 1.19 K, against an attachment cost of 0.236 K. The temperature must rise. For $b=1$, $\ln(k/k_e)$ replaces $1-k$. It is already the larger of the two at the start, 1.03 against 0.720, and the gap widens as $k$ rises. So full drag should give the larger rise.

**Student:** Drag makes the front warm up more?

**Lecturer:** It makes this change larger. The front with drag is still the colder one at each velocity, because $D>0$. The computed rise is 1.65 K without drag and 3.15 K with full drag.

## Change 4: slow the solute exchange

**Student:** Return to fixed $x_L$ and the original velocity. Use a model dopant that differs in $v_D$ alone, with an assumed 0.1 m/s. Slower exchange means more drag, so the gap between the two models must widen.

**Lecturer:** First the temperature itself. A smaller $v_D$ raises $v/v_D$ and with it $k$, so the liquidus steepens and $T$ falls in both models. The attachment term does not change. The gap needs more care, because it is proportional to

$$f_1-f_0=(1-k)\ln\frac{k}{k_e}.$$

The logarithm is the free energy released per mole of B exchanged, in units of $RT_m$. The factor $1-k$ measures how much B is exchanged.

**Student:** So as exchange slows, each mole costs more but fewer moles are exchanged.

**Lecturer:** Yes, and the product peaks at the same $k^*$ as before, since that is where the two derivatives are equal. The new $k$ is 0.743, beyond the peak. From the starting state, the logarithm grows by a factor 1.95, while $1-k$ shrinks to 0.357 of its value. The product of these factors is below one, so the gap should narrow.

**Student:** Then the model with drag must fall by less this time.

**Lecturer:** It does. The fall is 6.96 K without drag and 4.83 K with full drag. The gap shrinks from 6.99 K to 4.86 K.

**Student:** Let me collect the last three changes, with a minus sign for cooling:

| Change | $\Delta T$ for $b=0$ (K) | $\Delta T$ for $b=1$ (K) |
|---|---|---|
| $v$ doubled, $x_L$ fixed | −1.61 | −2.47 |
| $v$ doubled, $x_S$ fixed | 1.65 | 3.15 |
| $v_D$ reduced, $x_L$ fixed | −6.96 | −4.83 |

The first two rows have the same velocity step and opposite signs. So "the response to velocity" has no definite sign until I say which composition is held.

**Lecturer:** And the last row shows that a larger departure of $k$ from $k_e$ can go with a smaller drag penalty. At $k=1$ no solute is exchanged, $D$ is zero, and the kinetic liquidus of both models coincides with the $T_0$ line.